# Resonance energy transfer from the near zone to the radiative zone: verification in Python

```python
"""Resonance energy transfer between two freely oriented molecules.

Result under test (Hartree atomic units, 4*pi*eps0 = hbar = 1):
    w = (4*pi/9) muD^2 muA^2 rho (3 + x^2 + x^4) / R^6,   x = k R
w     rate at which energy arrives at the acceptor
muD, muA  transition dipoles of donor and acceptor
rho   density of acceptor final states per unit energy
k     transition energy / speed of light;  R  distance
Near zone: Foerster transfer.  Far zone: emission rate times
absorption cross section / (4 pi R^2).
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as const
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial.transform import Rotation


def coupling_tensor(k, R):
    """Closed form of the retarded dipole coupling, separation along z."""
    x = k * R
    along = np.diag([0.0, 0.0, 1.0])
    one = np.eye(3)
    return np.exp(1j * x) / R**3 * (
        (one - 3 * along) * (1 - 1j * x) - (one - along) * x**2)


def polynomial(x):
    return 3 + x**2 + x**4


# --- 1. Coupling from the sum over photon modes, both time orderings ---
def mode_sum_coupling(k):
    """Perpendicular and parallel coupling at R = 1 by quadrature.

    The momentum path dips below the pole at p = k (outgoing wave).
    The Gaussian regulator equals one at the pole; its effect at R = 1
    is exponentially small.
    """
    t, wt = leggauss(900)
    t, wt = 55 * (t + 1), 55 * wt
    u, wu = leggauss(160)
    s = (t / (2 * k))**2
    p = t - 0.5j * t * np.exp(-s)
    dp = 1 - 0.5j * np.exp(-s) * (1 - 2 * s)
    regulator = np.exp(-(p**2 - k**2) / 14**2)
    phase = np.exp(1j * np.outer(p, u))
    perpendicular = phase @ (wu * (1 + u**2) / 4)
    parallel = phase @ (wu * (1 - u**2) / 2)
    orderings = 1 / (k - p) - 1 / (k + p)
    common = wt * dp * p**3 / np.pi * orderings * regulator
    return common @ perpendicular, common @ parallel


mode_error = 0.0
for k_test in (0.3, 1.0, 4.0):
    tensor = coupling_tensor(k_test, 1.0)
    perp, para = mode_sum_coupling(k_test)
    error = max(abs(perp - tensor[0, 0]), abs(para - tensor[2, 2]))
    mode_error = max(mode_error, error / np.abs(tensor).max())
assert mode_error < 1e-9

# --- 2. Orientation average by quadrature over rotations ---
cos_beta, w_beta = leggauss(4)
angles, rot_weights = [], []
for a in 2 * np.pi * np.arange(5) / 5:
    for cb, wb in zip(cos_beta, w_beta):
        for g in 2 * np.pi * np.arange(5) / 5:
            angles.append([a, np.arccos(cb), g])
            rot_weights.append(wb / 2 / 25)
rotations = Rotation.from_euler("ZYZ", np.array(angles)).as_matrix()
rot_weights = np.array(rot_weights)


def mean_square_coupling(k, R, donor, acceptor):
    """Average of |M|^2 over independent orientations."""
    d, a = rotations @ donor, rotations @ acceptor
    M = d @ coupling_tensor(k, R) @ a.T
    return rot_weights @ np.abs(M)**2 @ rot_weights


unit = np.array([0.0, 0.0, 1.0])
complex_dipole = np.array([1.0, 0.5j, 0.3])
for x_test in (0.0, 0.4, 1.3, 6.0):
    for donor in (unit, complex_dipole):
        size = np.vdot(donor, donor).real
        numeric = mean_square_coupling(x_test, 1.0, donor, unit)
        assert np.isclose(numeric, 2 * size * polynomial(x_test) / 9,
                          rtol=1e-11)
kappa_squared = mean_square_coupling(0.0, 1.0, unit, unit)
assert np.isclose(kappa_squared, 2 / 3, rtol=1e-12)

# Parallel dipoles tumbling together need fourth-rank averages.
cos_t, w_t = leggauss(8)
n_vectors = np.stack([np.sqrt(1 - cos_t**2), 0 * cos_t, cos_t], axis=1)
for x_test in (0.4, 1.3, 6.0):
    V = coupling_tensor(x_test, 1.0)
    M = np.einsum("ni,ij,nj->n", n_vectors, V, n_vectors)
    locked = w_t @ np.abs(M)**2 / 2
    assert np.isclose(locked, 4 / 15 * (3 + x_test**2 + 2 * x_test**4))

# Two transition frequencies: averages of k^2 and k^4 enter.
k_lines, line_weights = np.array([0.8, 1.5]), np.array([0.5, 0.5])
line_sum = sum(wl * mean_square_coupling(kl, 1.0, unit, unit)
               for kl, wl in zip(k_lines, line_weights))
k2_mean, k4_mean = line_weights @ k_lines**2, line_weights @ k_lines**4
assert np.isclose(line_sum, 2 / 9 * (3 + k2_mean + k4_mean))
single_k = 2 / 9 * polynomial(line_weights @ k_lines)
assert abs(single_k / line_sum - 1) > 0.01

# --- 3. Meaning of the rate: donor and damped acceptor amplitudes ---
# Corrections are of relative order (donor width / acceptor width) = 1e-3.
donor_width, acceptor_width = 1e-3, 1.0
for phase_angle in (0.0, 0.7, np.pi / 2):
    M = 1e-4 * np.exp(1j * phase_angle)
    K = np.array([[-donor_width / 2, -1j * M],
                  [-1j * M, -acceptor_width / 2]])
    start = np.diag([1.0, 0.0]).astype(complex)
    time_integral = solve_continuous_lyapunov(K, -start)
    transfer_yield = acceptor_width * time_integral[1, 1].real
    line_density = 2 / (np.pi * acceptor_width)
    golden = 2 * np.pi * abs(M)**2 * line_density
    assert np.isclose(transfer_yield, golden / donor_width, rtol=4e-3)
    slow = max(np.linalg.eigvals(K).real)
    decay_change = -2 * slow - donor_width
    expected = 4 * (M**2).real / acceptor_width
    assert abs(decay_change - expected) < 4e-3 * golden

# --- 4. Worked example: round model parameters ---
c = 1 / const.fine_structure
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
time_au = const.physical_constants["atomic unit of time"][0]
omega, mu_d, mu_a, gamma = 0.075, 2.0, 2.0, 0.004
k = omega / c
rho = 2 / (np.pi * gamma)

# Emission rate: golden rule summed over directions and polarizations.
u, wu = leggauss(8)
phi = 2 * np.pi * np.arange(8) / 8
dipole = mu_d * np.array([0.6, 0.0, 0.8])
angular = 0.0
for cu, wgt in zip(u, wu):
    su = np.sqrt(1 - cu**2)
    for f in phi:
        e1 = np.array([cu * np.cos(f), cu * np.sin(f), -su])
        e2 = np.array([-np.sin(f), np.cos(f), 0.0])
        strength = (e1 @ dipole)**2 + (e2 @ dipole)**2
        angular += wgt * 2 * np.pi / 8 * strength
mode_density = k**2 / ((2 * np.pi)**3 * c)
emission = 2 * np.pi * 2 * np.pi * omega * mode_density * angular
assert np.isclose(emission, 4 * omega**3 * mu_d**2 / (3 * c**3))

# Cross section: absorption rate of one photon divided by its flux.
projection = rot_weights @ (rotations @ (mu_a * unit))[:, 0]**2
sigma = 2 * np.pi * 2 * np.pi * omega * projection * rho / c
assert np.isclose(sigma, 4 * np.pi**2 * omega * mu_a**2 * rho / (3 * c))


def transfer_rate(R):
    """Golden-rule rate with the numerical orientation average."""
    return 2 * np.pi * rho * mean_square_coupling(
        k, R, mu_d * unit, mu_a * unit)


def radiative_rate(R):
    return emission * sigma / (4 * np.pi * R**2)


def foerster_rate(R):
    """Static dipole coupling, averaged over orientations."""
    return 2 * np.pi * rho * mean_square_coupling(
        0.0, R, mu_d * unit, mu_a * unit)


def local_exponent(R):
    h = 1e-4
    up, down = transfer_rate(R * np.exp(h)), transfer_rate(R * np.exp(-h))
    return -(np.log(up) - np.log(down)) / (2 * h)


R0 = (3 * sigma / (4 * np.pi * k**4))**(1 / 6)
assert np.isclose(foerster_rate(R0), emission, rtol=1e-10)
far = 1000 / k
assert np.isclose(transfer_rate(far), radiative_rate(far), rtol=2e-6)

crossover = brentq(lambda R: np.log(foerster_rate(R) / radiative_rate(R)),
                   0.1 / k, 10 / k)
assert np.isclose(k * crossover, 3**0.25, rtol=1e-9)


def middle_share(x):
    """Part of the rate left after removing both limiting rates."""
    R = x / k
    rest = transfer_rate(R) - foerster_rate(R) - radiative_rate(R)
    return rest / transfer_rate(R)


best = minimize_scalar(lambda x: -middle_share(x), bounds=(0.2, 5),
                       method="bounded", options={"xatol": 1e-8})
assert np.isclose(best.x, 3**0.25, rtol=1e-5)
assert np.isclose(-best.fun, np.sqrt(3) / (6 + np.sqrt(3)), rtol=1e-9)

print("INPUTS (model pair)")
print(f"transition energy           {omega:.3f} hartree")
print(f"donor transition dipole     {mu_d:.1f} a.u.")
print(f"acceptor transition dipole  {mu_a:.1f} a.u.")
print(f"acceptor full line width    {gamma:.3f} hartree")
print("DERIVED QUANTITIES")
print(f"speed of light              {c:.3f} a.u.")
print(f"wavenumber k                {k:.4e} 1/bohr")
print(f"1/k                         {1/k:.1f} bohr")
print(f"1/k                         {bohr_nm/k:.2f} nm")
print(f"density of final states     {rho:.2f} 1/hartree")
print(f"emission rate               {emission:.4e} a.u.")
print(f"emission rate               {emission/time_au:.4e} 1/s")
print(f"absorption cross section    {sigma:.4f} bohr^2")
print(f"Foerster radius             {R0:.2f} bohr")
print(f"Foerster radius             {R0*bohr_nm:.3f} nm")
print(f"crossover distance          {crossover:.1f} bohr")
print(f"crossover distance          {crossover*bohr_nm:.2f} nm")
print(f"kR at crossover             {k*crossover:.4f}")
print(f"largest share of x^2 term   {-best.fun:.4f}")
print(f"mean squared orient. factor {kappa_squared:.6f}")
print(f"mode-sum relative error     {mode_error:.1e}")

distances = (100.0, 500.0, 1000.0, 2000.0, 5000.0, 20000.0)
print("RATES: R in bohr, rates in a.u.")
print("R        kR        full        Foerster    radiative")
for R in distances:
    w = transfer_rate(R)
    x = k * R
    formula = 4 * np.pi / 9 * (mu_d * mu_a)**2 * rho * polynomial(x) / R**6
    assert np.isclose(w, formula, rtol=1e-10)
    factored = radiative_rate(R) * (1 + 1 / x**2 + 3 / x**4)
    assert np.isclose(w, factored, rtol=1e-10)
    print(f"{R:<8.0f} {x:<9.5f} {w:.4e}  {foerster_rate(R):.4e}"
          f"  {radiative_rate(R):.4e}")

print("RATIOS: exponent n = -dln(w)/dln(R);")
print("change = donor decay change / transfer rate")
print("R        3+x^2+x^4    full/Foerster  n        change")
for R in distances:
    x = k * R
    n = local_exponent(R)
    n_formula = 6 - (2 * x**2 + 4 * x**4) / polynomial(x)
    assert abs(n - n_formula) < 1e-6
    # Average of M^2 (not |M|^2) for real, independently turned dipoles.
    V = coupling_tensor(k, R)
    M = (rotations @ unit) @ V @ (rotations @ unit).T
    mean_M2 = rot_weights @ M**2 @ rot_weights
    mean_abs = rot_weights @ np.abs(M)**2 @ rot_weights
    change = mean_M2.real / mean_abs
    closed = (np.exp(2j * x) * (2 * (1 - 1j * x - x**2)**2
              + 4 * (1 - 1j * x)**2)).real / (2 * polynomial(x))
    assert abs(change - closed) < 1e-10
    ratio = transfer_rate(R) / foerster_rate(R)
    print(f"{R:<8.0f} {polynomial(x):<12.5f} {ratio:<14.5f}"
          f" {n:<8.4f} {change:.4f}")

rms = np.sqrt(mean_square_coupling(k, 100.0, mu_d * unit, mu_a * unit))
assert rms < 0.01 * gamma
assert emission * max(distances) / c < 1e-3
print("CHECKS OF THE ASSUMPTIONS")
print(f"rms coupling at 100 bohr    {rms:.4e} hartree")
print(f"rms coupling / line width   {rms/gamma:.2e}")
print(f"emission rate * R/c, max R  {emission*max(distances)/c:.2e}")
print(f"full rate at 100 bohr       {transfer_rate(100.0)/time_au:.4e} 1/s")
print("all assertions hold")
```

It prints:

```
INPUTS (model pair)
transition energy           0.075 hartree
donor transition dipole     2.0 a.u.
acceptor transition dipole  2.0 a.u.
acceptor full line width    0.004 hartree
DERIVED QUANTITIES
speed of light              137.036 a.u.
wavenumber k                5.4730e-04 1/bohr
1/k                         1827.1 bohr
1/k                         96.69 nm
density of final states     159.15 1/hartree
emission rate               8.7434e-10 a.u.
emission rate               3.6146e+07 1/s
absorption cross section    4.5851 bohr^2
Foerster radius             151.73 bohr
Foerster radius             8.029 nm
crossover distance          2404.7 bohr
crossover distance          127.25 nm
kR at crossover             1.3161
largest share of x^2 term   0.2240
mean squared orient. factor 0.666667
mode-sum relative error     1.6e-13
RATES: R in bohr, rates in a.u.
R        kR        full        Foerster    radiative
100      0.05473   1.0677e-08  1.0667e-08  3.1902e-14
500      0.27365   7.0098e-13  6.8267e-13  1.2761e-15
1000     0.54730   1.2051e-14  1.0667e-14  3.1902e-16
2000     1.09460   3.1299e-16  1.6667e-16  7.9754e-17
5000     2.73651   1.5147e-17  6.8267e-19  1.2761e-17
20000    10.94603  8.0437e-19  1.6667e-22  7.9754e-19
RATIOS: exponent n = -dln(w)/dln(R);
change = donor decay change / transfer rate
R        3+x^2+x^4    full/Foerster  n        change
100      3.00300      1.00100        5.9980   1.0000
500      3.08049      1.02683        5.9441   0.9998
1000     3.38926      1.12975        5.7174   0.9904
2000     5.63373      1.87791        4.5554   0.7305
5000     66.56568     22.18856       2.4053   0.4914
20000    14478.58097  4826.19366     2.0174   -0.9632
CHECKS OF THE ASSUMPTIONS
rms coupling at 100 bohr    3.2676e-06 hartree
rms coupling / line width   8.17e-04
emission rate * R/c, max R  1.28e-07
full rate at 100 bohr       4.4142e+08 1/s
all assertions hold
```
